# How the scrubbing interval sets uncorrectable retention failures in magnetic memory

## Two bits

Take two magnetic bits, each flipping by thermal agitation at a small rate $\lambda$. Data are lost when both are wrong together. This pair is not itself an error-correcting code, but it contains the counting that a protected word requires.

If nothing is repaired during a service time $t$, each bit ends up wrong with probability about $\lambda t$, provided $\lambda t\ll1$. Both are wrong with probability $(\lambda t)^2$.

Now let a scrub, meaning a read followed by repair, take place at every interval $T$. One interval ends in loss with probability $(\lambda T)^2$, and there are $M=t/T$ intervals. The expected number of losses is

$$
\frac{t}{T}(\lambda T)^2=\lambda^2Tt .
$$

One factor of $T$ is cancelled by the number of intervals. At fixed service time, halving the interval therefore halves the losses, although it quarters the loss probability in each interval. Relative to no scrubbing, the reduction factor is $T/t$.

## The memory and the claim

A memory has $W$ words of $n$ stored bits, check bits included. The code corrects one wrong bit per word; two or more are uncorrectable. At each scrub, a word with one error is repaired, and an uncorrectable word is counted once and restored from a backup. Every interval thus starts with correct words. This requires failures to be detected. Codes that correct one error and detect two do so for double errors; the rarer triple errors are assumed here to be caught as well.

Each bit is a two-state magnet with equal escape rates from both states,

$$
\lambda=f_0e^{-\Delta},\qquad \Delta=\frac{E_b}{kT_{\rm abs}},
$$

where $f_0$ is the attempt rate, $E_b$ the energy barrier, $k$ Boltzmann's constant and $T_{\rm abs}$ the absolute temperature. The plain symbol $T$ is the scrubbing interval. Seconds, electronvolts and kelvins are the natural units here.

Barriers differ from bit to bit but do not change in time. They are independent draws from one distribution. A bar or angle brackets denote an average over it. The claim is that the expected number of failures in a service time $t=MT$ is, for rare errors,

$$
\boxed{N\simeq W\,\frac{n(n-1)}2\,\bar\lambda^{\,2}\,T\,t}
$$

## First derivation: inspect the word at the scrub

**One bit.** Let $q(s)$ be the probability that a bit is wrong a time $s$ after a scrub. A correct bit becomes wrong at rate $\lambda$, and a wrong one returns at the same rate:

$$
\frac{dq}{ds}=\lambda(1-q)-\lambda q=\lambda(1-2q),\qquad q(0)=0 .
$$

The quantity $1-2q$ starts at 1 and obeys $d(1-2q)/ds=-2\lambda(1-2q)$. Hence $1-2q=e^{-2\lambda s}$, and at the scrub

$$
q=\tfrac12\left(1-e^{-2\lambda T}\right).
$$

For $y\ge0$, $y-y^2/2\le1-e^{-y}\le y$. Setting $y=2\lambda T$ and halving gives

$$
\lambda T-(\lambda T)^2\le q\le\lambda T. \tag{1}
$$

**One word.** Let $K_w$ be the number of wrong bits in a word at the scrub. The number of pairs of wrong bits is $\binom{K_w}{2}$. Different bits have independent barriers and flip independently, so $\langle q_iq_j\rangle=\bar q^{\,2}$ for $i\ne j$. The mean number of wrong pairs is $\binom n2\bar q^{\,2}$, and the mean number of wrong triples is $\binom n3\bar q^{\,3}$.

The failure indicator is 1 if $K_w\ge2$ and 0 otherwise. It satisfies

$$
\binom{K_w}{2}-2\binom{K_w}{3}\le[K_w\ge2]\le\binom{K_w}{2}.
$$

The upper bound holds because two wrong bits form at least one pair. The left side equals $\binom{K_w}{2}[1-2(K_w-2)/3]$ for $K_w\geq2$. It is 1 for $K_w=2$, $3\times\frac13=1$ for $K_w=3$, and negative for larger $K_w$; for $K_w=0,1$ it vanishes. Averaging, and using $2\binom n3/\binom n2=2(n-2)/3$, bounds the failure probability $P_2$:

$$
\binom n2\bar q^{\,2}\left[1-\frac{2(n-2)}3\bar q\right]\le P_2\le\binom n2\bar q^{\,2}. \tag{2}
$$

**All intervals.** Expectations add even when events are correlated. This matters because the same weak bits are present in every interval. Therefore

$$
N=W\frac tT P_2
\simeq W\frac tT\binom n2(\bar\lambda T)^2
=W\frac{n(n-1)}2\bar\lambda^{\,2}Tt .
$$

**The spread of barriers.** Let $\Delta$ be Gaussian with mean $\bar\Delta$ and standard deviation $\sigma$, and write $u=\Delta-\bar\Delta$. In the average of $e^{-\Delta}$ the exponent is

$$
-\bar\Delta-u-\frac{u^2}{2\sigma^2}
=-\bar\Delta+\frac{\sigma^2}2-\frac{(u+\sigma^2)^2}{2\sigma^2}.
$$

The last term is a shifted Gaussian with unchanged norm, so

$$
\bar\lambda=f_0e^{-\bar\Delta+\sigma^2/2}.
$$

The shift shows that flips arise mainly near $\Delta=\bar\Delta-\sigma^2$, in the weak tail. For $\lambda^2$ the term $-u$ becomes $-2u$, and the same completion of the square gives

$$
\langle\lambda^2\rangle=f_0^2e^{-2\bar\Delta+2\sigma^2}
=\bar\lambda^{\,2}e^{\sigma^2}.
$$

Averaging (1) now yields

$$
\bar\lambda T(1-\epsilon)\le\bar q\le\bar\lambda T,\qquad
\epsilon=\bar\lambda Te^{\sigma^2}.
$$

With (2), and for $\epsilon<1$ and $2(n-2)\bar\lambda T/3<1$, the full count lies between the boxed result and that result multiplied by

$$
(1-\epsilon)^2\left[1-\frac{2(n-2)}3\bar\lambda T\right]. \tag{3}
$$

Two conditions together thus guarantee the linear law. The condition $n\bar\lambda T\ll1$ makes third errors unimportant. The condition $\epsilon\ll1$ keeps the weak cells from saturating, and with a wide spread it can be the stricter one. It is sufficient, not necessary: at $\epsilon=1$ saturation lowers $\bar q^{\,2}$ by 25% for $\sigma=2.75$ but by only 4% for $\sigma=4.5$.

## Second derivation: follow the arrival of the second error

This derivation follows the failure as a sequence in time. At time $s$ after a scrub, bit $i$ is already wrong with probability $\lambda_is$ to leading order. Another bit $j$ then flips at rate $\lambda_j$. The rate at which words acquire a second error is, per word,

$$
h(s)=\sum_{i\ne j}\langle\lambda_is\,\lambda_j\rangle
=n(n-1)\bar\lambda^{\,2}s .
$$

The sum runs over ordered pairs, since either bit may flip first. The hazard $h$ grows linearly after a scrub and then drops to zero: a sawtooth. Its integral over one interval is

$$
\int_0^T h(s)\,ds=n(n-1)\bar\lambda^{\,2}\frac{T^2}2 .
$$

The factor $\frac12$ that came from counting unordered pairs now comes from averaging the time $s$ since the last scrub, whose mean over an interval is $T/2$. Multiplication by $W$ words and $t/T$ intervals reproduces the boxed result.

The sawtooth also gives the effect of uneven scrubbing. For intervals $T_1,\dots,T_M$ with sum $t$, $N$ is proportional to $\sum_mT_m^2$. Since

$$
\sum_m\left(T_m-\frac tM\right)^2
=\sum_mT_m^2-\frac{2t}{M}\,t+M\frac{t^2}{M^2}
=\sum_mT_m^2-\frac{t^2}M\ge0,
$$

equal spacing gives the fewest failures for a given number of scrubs, at leading order. Alternating intervals $T/2$ and $3T/2$ cost a factor $(0.25+2.25)/2=1.25$. A Markov chain for the number of wrong bits, with $n=8$ and $\lambda T=10^{-4}$, gives 1.2497.

**Where the two counts differ.** The first derivation counts words that are bad at the scrub. The second counts words that become bad, even if a bit flips back before the scrub. For identical bits and $x=\lambda T$, the next order shows the difference.

Stop following a word once it has two errors. The probability $p_1$ of one error obeys $dp_1/dx=np_0-np_1$, because one wrong bit can return and $n-1$ others can flip. Inserting $p_0\simeq1-nx$ and $p_1\simeq nx$ on the right gives $dp_1/dx\simeq n-2n^2x$, so $p_1\simeq nx-n^2x^2$. The probability of reaching two errors is

$$
(n-1)\int_0^xp_1\,dx'
\simeq\binom n2x^2\left(1-\frac{2n}3x\right).
$$

A word with two errors heals to one at rate 2 in units of $\lambda$. By the scrub this removes $\int_0^x2\binom n2x'^2dx'=\binom n2x^2\cdot\frac23x$. The count at the scrub is therefore

$$
P_2\simeq\binom n2x^2\left[1-\frac{2(n+1)}3x\right].
$$

For $n=8$ the coefficient should be $-6$; the Markov chain gives $-5.998$. The two definitions of failure agree in the rare-error limit and differ by a relative amount $2x/3$ at the next order.

## What each derivation assumes

The first derivation needs the wrong-bit probability at the end of an interval and the independence of different bits. It does not need a constant flip rate. If every interval had $\bar q\propto T^a$, with $\bar q$ small, then $N\propto T^{2a}/T=T^{2a-1}$. The linear law is the case $a=1$. This derivation also supplies the error bounds (3).

The second derivation needs rates, but it can treat a second flip that depends on the first. Suppose one wrong bit multiplies the escape rate of each other bit in its word by $g$, for instance through stray magnetic fields. Then $h$ and $N$ are multiplied by $g$, and $N$ remains linear in $T$, provided $gn\bar\lambda T\ll1$. A single factor $g$ is an idealisation: a real stray field acts mostly on neighbouring bits and can raise or lower a barrier, depending on the stored data. The product $\bar q^{\,2}$ of the first derivation would no longer be valid.

Both fail if one event flips two bits of a word at once. If such events occur at a small rate $\mu$ per word, they add $W\mu t$ failures, independent of $T$. Scrubbing cannot reduce this part. Placing physically adjacent bits in different words addresses it when the joint flips are confined to neighbours.

The frozen barriers were also tried in a simulation of 40,000 words of 8 bits, with mean rate 0.004 per time unit, standard deviation 0.7 of the logarithm of the rate, and a service time of 40 units:

| $T$ | Counted | Expected from $\bar q$ | Standard error |
|---:|---:|---:|---:|
| 1 | 672 | 696 | 26 |
| 4 | 2530 | 2558 | 51 |

Both counts passed the test of agreement within four standard errors. The median rate in place of the mean would predict 439 and 1757, which the same test rejects. The boxed law gives $40{,}000\times28\times0.004^2\times40=717$ for $T=1$ and four times this, 2867, for $T=4$. The second value is visibly too high because errors are no longer very rare.

## A spin-torque memory at 85 °C

This example counts retention errors in stored data that are seldom read or rewritten between scrubs. The parameters are rough values for a perpendicular CoFeB/MgO memory: $E_b=1.70$ eV at the temperature of use, a barrier spread of 5%, and $f_0=10^9\ \mathrm{s^{-1}}$. There are $W=2^{24}=16{,}777{,}216$ words of $n=72$ bits, and the service time is 3650 days, or $3.1536\times10^8$ s.

At 358.15 K, $\bar\Delta=55.08$ and $\sigma=2.754$. The rate at the mean barrier is $1.197\times10^{-15}\ \mathrm{s^{-1}}$. The spread multiplies it by $e^{\sigma^2/2}=44.4$, so $\bar\lambda=5.311\times10^{-14}\ \mathrm{s^{-1}}$. Since $N$ contains $\bar\lambda^{\,2}$, a 5% Gaussian spread raises the failure count by a factor of about 1970. The factor depends on the shape of the weak tail. At the same mean and standard deviation it is about 810 for a lognormal barrier, about 1200 for a barrier proportional to the square of a Gaussian diameter, and about 4300 for a gamma-shaped distribution skewed toward low barriers. The flips come mainly from barriers near $\Delta=47.5$.

For a daily scrub, $T=86{,}400$ s and $\binom{72}{2}=2556$:

$$
N=16{,}777{,}216\times2556\times(5.311\times10^{-14})^2
\times86{,}400\times3.1536\times10^8
=3.3\times10^{-3}.
$$

This is the expected number per memory, averaged over memories drawn from the same distribution. Other intervals give:

| $T$ | Boxed law | Full count |
|---:|---:|---:|
| 1 hour | $1.373\times10^{-4}$ | $1.373\times10^{-4}$ |
| 1 day | $3.296\times10^{-3}$ | $3.296\times10^{-3}$ |
| 10 days | 0.03296 | 0.03296 |
| 365 days | 1.203 | 1.197 |
| 3650 days | 12.03 | 11.64 |

The extra digits compare two formulas within the model; they do not express knowledge of a device. The last row is the unscrubbed memory. It holds about 19,900 wrong bits at the end, nearly all alone in their words, and about 12 uncorrectable words.

In that row the full count is 3.2% below the linear law. Here $\epsilon=0.033$, while $2(n-2)\bar\lambda T/3$ is only about 0.0008. Most of the deficit therefore comes from saturation of weak cells, not from words with three errors.

For a target of $10^{-3}$ expected failures, inversion of the boxed law gives

$$
T_{\max}=\frac{N_{\rm target}}{W\binom n2\bar\lambda^{\,2}t}
=\frac{10^{-3}}{3.296\times10^{-3}}\times24\ \mathrm h
=7.3\ \mathrm h .
$$

**An observable check on the margin.** The mean number of corrected bits per scrub is $K\simeq Wn\bar\lambda T$. Eliminating $\bar\lambda T=K/(Wn)$ gives the failures per scrub,

$$
W\frac{n(n-1)}2\frac{K^2}{W^2n^2}=\frac{(n-1)K^2}{2nW}.
$$

The daily scrub has $K=5.54$, hence $9.0\times10^{-7}$ failures per scrub. Multiplication by 3650 recovers $3.3\times10^{-3}$. Under the model's assumptions, the count of harmless corrections thus estimates the rate of harmful failures long before one occurs. The count must be averaged over many scrubs before it is squared, because with a mean near 5 a single count fluctuates strongly.

**Events and distinct words.** A weak word could fail repeatedly. If its failure probability per interval is $p$, it fails at least once with probability $1-(1-p)^M\ge Mp-M(M-1)p^2/2$. The share of events that are repeats is therefore at most $M\langle p^2\rangle/(2\langle p\rangle)$. For the daily scrub this share is below $1.6\times10^{-7}$, so events and lost words may be equated here.

## The limit of very frequent scrubbing

The linear law suggests that $N$ vanishes as $T\to0$. It does not if reading disturbs the bits. Let each scrub read flip a bit with mean probability $d$, after the bit has been sensed, so that the error waits for the next scrub. For small probabilities, and apart from the first interval, $\bar\lambda T$ is replaced by $d+\bar\lambda T$:

$$
N=W\binom n2t\,\frac{(d+\bar\lambda T)^2}T
=W\binom n2t\left(\frac{d^2}T+2d\bar\lambda+\bar\lambda^{\,2}T\right).
$$

The derivative with respect to $T$ vanishes when $d^2/T^2=\bar\lambda^{\,2}$. The minimum is at

$$
T_*=\frac d{\bar\lambda},\qquad N_*=4W\binom n2\bar\lambda d\,t .
$$

Below $T_*$, more scrubbing makes matters worse; the linear law requires $T\gg T_*$.

To size $d$, take a 10 ns read at a fraction $r=0.2$ of the critical current. For a uniformly rotating magnet the barrier in the disturbed direction is modelled as $\Delta(1-r)^2$. With random data half the bits are pushed this way, so $d=\frac12f_0\tau\langle e^{-\Delta(1-r)^2}\rangle$ with $\tau=10$ ns. The result is $d=1.16\times10^{-14}$ and $T_*=0.22$ s. These values are uncertain by orders of magnitude. The formula uses the steady escape rate, but a uniformly rotating magnet with $f_0=10^9\ \mathrm{s^{-1}}$ relaxes in about 4 ns, and within a 10 ns pulse its switching probability stays several hundred times below the steady-rate value. Conversely, if the read current is fixed and the critical current is proportional to the barrier, weak bits see a larger $r$, and the same formula gives $d\approx8\times10^{-14}$ and $T_*\approx1.4$ s. A barrier $\Delta(1-r)$ would give $d\approx4\times10^{-18}$. The figures below use $d=1.16\times10^{-14}$. The daily scrub is far from this limit: disturbance by the scrub reads raises its count by a relative $5\times10^{-6}$. Ordinary reads between scrubs add their own errors. If each word is read at a rate $\rho$ without being corrected in place, $\bar\lambda$ becomes $\bar\lambda+\rho d$. One read per word every $T_*$, which is 0.22 s for this value of $d$, would double the error rate per bit and quadruple $N$.

A repair write may also fail, with probability $w$, leaving the wrong bit in place. Let $a$ be the resulting probability that a word starts an interval with one error. In the steady state $a=w(n\bar\lambda T+a)$, so $a=wn\bar\lambda T/(1-w)$. Each such word fails with probability $(n-1)\bar\lambda T$, which adds a relative $2w/(1-w)$. The total factor is $(1+w)/(1-w)$. For $w=10^{-6}$ the change is $2\times10^{-6}$. This covers repair writes only. An ordinary write that fails to change a bit also leaves an error, which lasts until the bit is next written or scrubbed. Without verification, a failure probability of $10^{-6}$ would far outweigh the $4.6\times10^{-9}$ retention errors per bit in a day, so a memory in frequent use needs a separate count of write errors.

## How far real devices move the result

The barrier, spread and attempt rate are plausible for this class of memory, but none is universal, and $N\propto f_0^2$ makes a tenfold error in $f_0$ a hundredfold error in $N$. Real bits also break the assumption of equal escape rates. A stray field of 2% of the switching field changes the barriers to $\Delta(1\pm0.02)^2$ in the uniform-rotation model. With random data, $N$ rises by a factor of 11. A temperature 10 K higher, at the same barrier in eV, raises it by 13; a barrier that falls on heating would raise it further. Taken separately, the stray field and the higher temperature shorten the 7.3 h interval to about 0.64 h and 0.55 h, respectively, for the same target.

Barriers on one chip may also shift together. If a common shift with standard deviation 1% of $\bar\Delta$ is part of the same total spread, the average over chips rises by a factor of 1.35, since $\langle\lambda_i\lambda_j\rangle$ then exceeds $\bar\lambda^{\,2}$. None of these effects alters the proportionality to $T$ while errors stay rare. They alter its coefficient, which is why an interval should be chosen from the hottest expected operation and the measured weak tail, not from the mean barrier. The numerical output lists the values behind these estimates.

## Table of computed values

```
Chain, n=8: first correction coefficient -5.998
Chain: count ratio when interval doubles 1.9988
Chain: intervals T/2, 3T/2 against T, T: ratio 1.2497
Chain: count ratio at repair failure 0.1: 1.2222
Simulation: 40000 words of 8 bits, service 40 units
Simulation: mean rate 0.004 per unit, log-rate sd 0.7
  interval 1: counted 672, expected 696.4, standard error 26.1, median-rate guess 439.1
  interval 4: counted 2530, expected 2558.4, standard error 50.8, median-rate guess 1756.5
Barrier 1.70 eV, spread 5 %, temperature 358.15 K
Attempt rate 1.0e+09 1/s, service 3650 days = 3.1536e+08 s
Words 16777216, bits per word 72, pairs per word 2556
Mean Delta 55.082, sd of Delta 2.754
Delta where flips mainly arise 47.497
Rate at mean barrier 1.1971e-15 1/s
Mean rate 5.3113e-14 1/s, ratio 44.37
Count factor due to spread 1968.7
Mean flip probability per bit in one day 4.5889e-09
Interval (days), rare-limit N, full N, weak-cell saturation parameter:
      0.0417  1.3734e-04  1.3734e-04  3.76e-07
      1.0000  3.2961e-03  3.2961e-03  9.03e-06
     10.0000  3.2961e-02  3.2956e-02  9.03e-05
    365.0000  1.2031e+00  1.1971e+00  3.30e-03
   3650.0000  1.2031e+01  1.1643e+01  3.30e-02
Wrong bits after full service, no scrubbing 19911.8
Target count 1e-03: longest interval 7.281 h
Daily scrub: corrected bits per scrub 5.543
Daily scrub: failed words per scrub 9.030e-07
Daily scrub: words read per second 194.2
Daily scrub: bound on share of repeated failures 1.54e-07
Read: 10 ns at 0.2 of critical current
Read disturb per bit per scrub 1.158e-14
Best interval with read disturb 0.2180 s
Least count with read disturb 3.326e-08
Daily scrub: relative change by read disturb 5.05e-06
Repair failure 1e-06: relative change 2.00e-06
Stray field 2 % of switching field: factor 11.38
Temperature 10 K higher, same barrier in eV: factor 13.28
Chip-common barrier sd 1 %, same total spread: factor 1.354
```
